# The Peak of Internal Quantum Efficiency in the ABC Recombination Model: verification in Python

```python
"""
Result under test: for the recombination rate R(n) = A n + B n^2 + C n^3 with
positive constants, the internal quantum efficiency eta(n) = B n^2 / R(n) has
one maximum, at n0 = sqrt(A/C), of height B / (B + 2 sqrt(A C)).

n : carrier density, electrons = holes (cm^-3)
A : defect-assisted coefficient (s^-1)
B : radiative coefficient (cm^3 s^-1)
C : Auger coefficient (cm^6 s^-1)
d : thickness of the active region (cm)
J : current density q d R(n), with every injected pair recombining there (A cm^-2)
"""
import numpy as np
import sympy as sp
from scipy.constants import e as q
from scipy.integrate import solve_ivp
from scipy.optimize import brentq, minimize_scalar


def total_rate(n, A, B, C):
    return A * n + B * n**2 + C * n**3


def efficiency(n, A, B, C):
    return B * n**2 / total_rate(n, A, B, C)


def search_peak(function, low, high, scale):
    """Maximize function(x) by a search in log(x/scale); return x and height."""
    found = minimize_scalar(lambda u: -function(scale * np.exp(u)),
                            bounds=(np.log(low / scale), np.log(high / scale)),
                            method="bounded", options={"xatol": 1e-9})
    return scale * np.exp(found.x), -found.fun


def search_density_peak(A, B, C):
    return search_peak(lambda n: efficiency(n, A, B, C), 1e13, 1e23, 1e18)


def close(value, reference, tolerance):
    return abs(value / reference - 1) < tolerance


# Symbolic checks of the completed square and of the derivative
n_s, A_s, B_s, C_s = sp.symbols("n A B C", positive=True)
eta_s = B_s * n_s**2 / (A_s * n_s + B_s * n_s**2 + C_s * n_s**3)
square = (sp.sqrt(A_s / n_s) - sp.sqrt(C_s * n_s))**2
inverse_form = 1 + (2 * sp.sqrt(A_s * C_s) + square) / B_s
assert sp.simplify(sp.expand(1 / eta_s - inverse_form)) == 0
slope_form = B_s * (A_s - C_s * n_s**2) / (A_s + B_s * n_s + C_s * n_s**2)**2
assert sp.simplify(sp.diff(eta_s, n_s) - slope_form) == 0

# Numerical search on the defining ratio for random coefficients.
# A maximum is flat, so its position is found less sharply than its height.
rng = np.random.default_rng(7)
number_of_sets = 200
worst_position = worst_height = 0.0
for _ in range(number_of_sets):
    a = 10**rng.uniform(5, 9)
    b = 10**rng.uniform(-13, -10)
    c = 10**rng.uniform(-32, -28)
    n_found, eta_found = search_density_peak(a, b, c)
    worst_position = max(worst_position, abs(n_found / np.sqrt(a / c) - 1))
    worst_height = max(worst_height,
                       abs(eta_found / (b / (b + 2 * np.sqrt(a * c))) - 1))
assert worst_position < 1e-4
assert worst_height < 1e-8

# Worked example: round model parameters
A, B, C, d = 4e6, 2e-11, 1e-30, 1e-6
n0 = np.sqrt(A / C)
eta0 = B / (B + 2 * np.sqrt(A * C))
Q = B / np.sqrt(A * C)
J0 = q * d * (A / C) * (B + 2 * np.sqrt(A * C))
n_search, eta_search = search_density_peak(A, B, C)
assert close(n_search, n0, 1e-5) and close(eta_search, eta0, 1e-9)
defect_rate, radiative_rate, auger_rate = A * n0, B * n0**2, C * n0**3
assert close(defect_rate, auger_rate, 1e-12)


# Peak against current: solve for the density at each current, then search
def density_at_current(J):
    def mismatch(u):
        return np.log(q * d * total_rate(1e18 * np.exp(u), A, B, C) / J)
    return 1e18 * np.exp(brentq(mismatch, -15, 15, xtol=1e-13))


J_search, eta_J_search = search_peak(
    lambda J: efficiency(density_at_current(J), A, B, C), 1e-3, 1e5, 1.0)
assert close(J_search, J0, 1e-4) and close(eta_J_search, eta0, 1e-9)

# Fill an empty region at the peak current; time in ns, density in 1e18 cm^-3
pair_supply = J0 / (q * d)
filling = solve_ivp(
    lambda t, y: (pair_supply - total_rate(1e18 * y, A, B, C)) / 1e27,
    (0, 500), [0.0], method="LSODA", rtol=1e-10, atol=1e-12)
assert filling.success
n_steady = 1e18 * filling.y[0, -1]
eta_steady = B * n_steady**2 / pair_supply
assert close(n_steady, n0, 1e-6) and close(eta_steady, eta0, 1e-6)

# Shape of the curve, and its symmetry on a logarithmic density axis
ratios = np.array([0.1, 0.5, 1.0, 2.0, 10.0])
eta_table = efficiency(ratios * n0, A, B, C)
J_table = q * d * total_rate(ratios * n0, A, B, C)
assert np.allclose(eta_table, eta_table[::-1], rtol=1e-12)
assert np.allclose(eta_table, Q / (Q + ratios + 1 / ratios), rtol=1e-12)

# Without Auger recombination the efficiency only rises
grid = np.logspace(14, 22, 400)
eta_without_auger = efficiency(grid, A, B, 0.0)
assert np.all(np.diff(eta_without_auger) > 0)

# Doubling one loss coefficient at a time
n_2A, eta_2A = search_density_peak(2 * A, B, C)
n_2C, eta_2C = search_density_peak(A, B, 2 * C)
n_2B, eta_2B = search_density_peak(A, 2 * B, C)
assert close(eta_2A, eta_2C, 1e-9) and eta_2A < eta0
assert close(n_2A, np.sqrt(2) * n0, 1e-5)
assert close(n_2C, n0 / np.sqrt(2), 1e-5)
assert close(n_2B, n0, 1e-5) and eta_2B > eta0

# A radiative coefficient that falls with density breaks the simple result
n_sat = 1e19
n_fall, eta_fall = search_peak(
    lambda n: efficiency(n, A, B / (1 + n / n_sat), C), 1e13, 1e23, 1e18)
assert close(C * n_fall**2 + 2 * C * n_fall**3 / n_sat, A, 1e-4)
assert n_fall < 0.95 * n0 and eta_fall < eta0

print(f"defect coefficient A = {A:.3e} s^-1")
print(f"radiative coefficient B = {B:.3e} cm^3 s^-1")
print(f"Auger coefficient C = {C:.3e} cm^6 s^-1")
print(f"active thickness d = {d:.3e} cm")
print(f"sqrt(AC) = {np.sqrt(A * C):.3e} cm^3 s^-1")
print(f"Q = B/sqrt(AC) = {Q:.4f} (pure number)")
print(f"peak density, formula = {n0:.5e} cm^-3")
print(f"peak density, search = {n_search:.5e} cm^-3")
print(f"peak efficiency, formula = {eta0:.6f} (pure number)")
print(f"peak efficiency, search = {eta_search:.6f} (pure number)")
print(f"defect rate at peak = {defect_rate:.3e} cm^-3 s^-1")
print(f"radiative rate at peak = {radiative_rate:.3e} cm^-3 s^-1")
print(f"Auger rate at peak = {auger_rate:.3e} cm^-3 s^-1")
print(f"total rate at peak = {total_rate(n0, A, B, C):.3e} cm^-3 s^-1")
print(f"peak current density, formula = {J0:.3f} A cm^-2")
print(f"peak current density, search = {J_search:.3f} A cm^-2")
print(f"steady density after filling = {n_steady:.5e} cm^-3")
print(f"steady efficiency after filling = {eta_steady:.6f}")
for ratio, eta_value, J_value in zip(ratios, eta_table, J_table):
    print(f"n/n0 = {ratio:4.1f}: eta = {eta_value:.4f}, J = {J_value:.4g} A cm^-2")
print(f"A doubled: peak at {n_2A:.4e} cm^-3, eta = {eta_2A:.4f}")
print(f"C doubled: peak at {n_2C:.4e} cm^-3, eta = {eta_2C:.4f}")
print(f"B doubled: peak at {n_2B:.4e} cm^-3, eta = {eta_2B:.4f}")
print(f"C = 0: eta at {grid[-1]:.1e} cm^-3 = {eta_without_auger[-1]:.6f}")
print(f"falling B: density scale n_s = {n_sat:.3e} cm^-3")
print(f"falling B: peak at {n_fall:.4e} cm^-3, eta = {eta_fall:.4f}")
print(f"random coefficient sets searched = {number_of_sets}")
print(f"largest relative error of peak position = {worst_position:.1e}")
print(f"largest relative error of peak height = {worst_height:.1e}")
print("done: every assertion held")
```

Running it gives:

```
defect coefficient A = 4.000e+06 s^-1
radiative coefficient B = 2.000e-11 cm^3 s^-1
Auger coefficient C = 1.000e-30 cm^6 s^-1
active thickness d = 1.000e-06 cm
sqrt(AC) = 2.000e-12 cm^3 s^-1
Q = B/sqrt(AC) = 10.0000 (pure number)
peak density, formula = 2.00000e+18 cm^-3
peak density, search = 2.00000e+18 cm^-3
peak efficiency, formula = 0.833333 (pure number)
peak efficiency, search = 0.833333 (pure number)
defect rate at peak = 8.000e+24 cm^-3 s^-1
radiative rate at peak = 8.000e+25 cm^-3 s^-1
Auger rate at peak = 8.000e+24 cm^-3 s^-1
total rate at peak = 9.600e+25 cm^-3 s^-1
peak current density, formula = 15.381 A cm^-2
peak current density, search = 15.381 A cm^-2
steady density after filling = 2.00000e+18 cm^-3
steady efficiency after filling = 0.833333
n/n0 =  0.1: eta = 0.4975, J = 0.2576 A cm^-2
n/n0 =  0.5: eta = 0.8000, J = 4.005 A cm^-2
n/n0 =  1.0: eta = 0.8333, J = 15.38 A cm^-2
n/n0 =  2.0: eta = 0.8000, J = 64.09 A cm^-2
n/n0 = 10.0: eta = 0.4975, J = 2576 A cm^-2
A doubled: peak at 2.8284e+18 cm^-3, eta = 0.7795
C doubled: peak at 1.4142e+18 cm^-3, eta = 0.7795
B doubled: peak at 2.0000e+18 cm^-3, eta = 0.9091
C = 0: eta at 1.0e+22 cm^-3 = 0.999980
falling B: density scale n_s = 1.000e+19 cm^-3
falling B: peak at 1.7246e+18 cm^-3, eta = 0.8084
random coefficient sets searched = 200
largest relative error of peak position = 1.7e-07
largest relative error of peak height = 4.4e-16
done: every assertion held
```
